# The Lateral Field at Pinch-Off in a Square-Law Thin-Film Transistor

## The physical situation

A thin-film transistor carries the same current through every cross-section of its channel. When the drain voltage is raised to the gate overdrive, the square-law model predicts that the electron density falls to zero at the drain. A finite current must then be carried there by a vanishing number of electrons. If it is carried by drift alone, this requires an unlimited velocity and, at constant mobility, an unlimited field. The questions are how this divergence arises, how close to the drain the model can be believed, and what replaces the infinite field.

Take an n-channel device with its source at \(x=0\) and drain at \(x=L\). The channel width is \(W\), the source is grounded, and the overdrive is \(V_{ov}=V_G-V_T\), where the threshold \(V_T\) absorbs fixed charge and flat-band offsets. The channel potential is \(V(x)\), and lateral fields are quoted as magnitudes, \(E=V'(x)\). The mobility \(\mu\) is constant and diffusion is neglected at first. The insulator has thickness \(t_i\) and permittivity \(\varepsilon_i\); the semiconductor film has \(t_s\) and \(\varepsilon_s\). Here \(\varepsilon_i,\varepsilon_s\) are absolute permittivities.

## The square-law profile

The gradual-channel approximation treats each short piece of channel as a parallel-plate capacitor. With \(C=\varepsilon_i/t_i\) per unit area, the electron sheet density \(n\) obeys

\[
qn=C(V_{ov}-V). \tag{1}
\]

The drift current is sheet charge times velocity times width:

\[
I=Wqn\mu V'=\mu WC(V_{ov}-V)V'. \tag{2}
\]

In steady state \(I\) does not depend on \(x\). Integrating (2) from the source, where \(V=0\), gives

\[
\frac{I x}{\mu WC}=V_{ov}V-\frac{V^2}{2}. \tag{3}
\]

Setting \(x=L\) and \(V=V_D\) fixes the current. Putting that current back into (2) at the drain gives, for \(V_D<V_{ov}\),

\[
E(L)=\frac{V_{ov}V_D-V_D^2/2}{L(V_{ov}-V_D)}. \tag{4}
\]

This is finite below saturation and grows without limit as \(V_D\to V_{ov}\). At \(V_D=V_{ov}\), equation (3) gives the square-law current

\[
I_0=\frac{\mu WC V_{ov}^2}{2L}. \tag{5}
\]

Insert (5) in (3) and multiply by two:

\[
V^2-2V_{ov}V+V_{ov}^2\frac{x}{L}=0.
\]

The roots are \(V_{ov}[1\pm\sqrt{1-x/L}]\). The condition \(V(0)=0\) selects the minus sign:

\[
V(x)=V_{ov}\left[1-\sqrt{1-\frac{x}{L}}\right],\qquad
E(x)=\frac{V_{ov}}{2L\sqrt{1-x/L}}. \tag{6}
\]

At the source the field is \(V_{ov}/(2L)\), half the average. With \(d=L-x\) the distance from the drain, the remaining overdrive and the field are

\[
w\equiv V_{ov}-V=V_{ov}\sqrt{\frac dL},\qquad
E=\frac{V_{ov}}{2\sqrt{Ld}}. \tag{7}
\]

The singularity is integrable: the last distance \(d\) carries the finite voltage \(V_{ov}\sqrt{d/L}\), and the whole channel carries \(V_{ov}\). The infinite field therefore needs no infinite voltage. It does contradict the assumption behind (1), that the potential varies slowly along the channel. The vertical insulator field in the same approximation is \(w/t_i\), so

\[
\frac{E}{w/t_i}=\frac{t_i}{2d}. \tag{8}
\]

The voltage has cancelled. Near the drain the lateral field ceases to be small beside the insulator field at a distance set by geometry. This ratio is only a warning: a \(w\) linear in \(x\) would satisfy (1) exactly at any field ratio, and the error comes from the curvature \(w''\), as shown next.

## The charge that the approximation omits

To find the error in (1), restore the lateral term of Poisson's equation. Place the electrons in a sheet at the insulator interface and let the film above it carry no space charge. Let \(y=0\) at the gate and \(y=t_i\) at the interface. Measure potential downward from the effective gate potential, \(\psi=V_{ov}-\phi\), so that \(\psi=0\) at the gate and \(\psi=w(x)\) at the interface.

In the insulator \(\psi_{yy}=-\psi_{xx}\). To leading order \(\psi=wy/t_i\); using this on the right gives \(\psi_{yy}=-w''y/t_i\). Integrating twice with \(\psi(0)=0\),

\[
\psi=Ay-\frac{w''y^3}{6t_i},\qquad
A=\frac{w}{t_i}+\frac{w''t_i}{6},
\]

where \(A\) follows from \(\psi(t_i)=w\). Just below the interface the slope is

\[
\psi_y(t_i^-)=A-\frac{w''t_i}{2}
=\frac{w}{t_i}-\frac{w''t_i}{3}. \tag{9}
\]

In the film \(\psi\approx w\), so \(\psi_{yy}=-w''\). With zero normal field at the top surface, integration down to the interface gives \(\psi_y(t_i^+)=w''t_s\).

The upward displacement is \(-\varepsilon\phi_y=\varepsilon\psi_y\). Its jump across the interface equals the sheet charge \(-qn\):

\[
-qn=\varepsilon_s t_s w''-\varepsilon_i\left(\frac{w}{t_i}-\frac{w''t_i}{3}\right).
\]

Changing sign and factoring out \(C=\varepsilon_i/t_i\),

\[
qn=C(w-\lambda^2w''),\qquad
\lambda^2=\frac{\varepsilon_s}{\varepsilon_i}t_st_i+\frac{t_i^2}{3}. \tag{10}
\]

The first part of \(\lambda^2\) comes from lateral flux in the film, the second from lateral flux in the insulator. For the profile (7), \(w''=-w/(4d^2)\), hence

\[
\frac{\text{omitted charge}}{\text{gradual-channel charge}}
=\frac{-\lambda^2w''}{w}=\frac{\lambda^2}{4d^2}. \tag{11}
\]

The correction is positive: the curved potential supports more electrons than the gate capacitor alone. It equals the original charge at \(d=\lambda/2\). This marks the scale on which the approximation fails, not a sharp boundary, because (10) is itself an expansion for slow lateral variation. The field given by (7) is still finite there. The failure precedes the divergence.

## The field after the correction

Since \(w''=-V''\), using (10) in the current gives

\[
(V_{ov}-V+\lambda^2V'')V'=J,\qquad J=\frac{I}{\mu WC}. \tag{12}
\]

Every term on the left is a derivative. Integrating from the source,

\[
V_{ov}V-\frac{V^2}{2}+\frac{\lambda^2}{2}\left[V'^2-V'(0)^2\right]=Jx. \tag{13}
\]

Because \(V_{ov}V-V^2/2=[V_{ov}^2-(V-V_{ov})^2]/2\), this becomes

\[
\frac{\lambda^2V'^2-(V-V_{ov})^2}{2}=J(x-L_0),\qquad
L_0\simeq\frac{V_{ov}^2}{2J}. \tag{14}
\]

The approximation in \(L_0\) drops \(\lambda^2V'(0)^2\) beside \(V_{ov}^2\), a relative error of about \(\lambda^2/(4L^2)\). The point \(L_0\) is where the uncorrected profile at this current would become singular.

Now set

\[
V-V_{ov}=\sqrt{J\lambda}\,u,\qquad x-L_0=\lambda s.
\]

Then \(\lambda V'=\sqrt{J\lambda}\,u'\), with the prime on \(u\) denoting \(d/ds\). Dividing (14) by \(J\lambda/2\), and differentiating the result, gives

\[
u'^2=u^2+2s,\qquad u''=u+\frac1{u'}. \tag{15}
\]

No device parameter remains. Far on the source side the solution must join the square-law form \(u=-\sqrt{-2s}\), for which \(u'=-1/u\). Suppose the slope there has a small error \(\eta\), so \(u'=-1/u+\eta\). Linearizing \(1/u'\) in (15) gives, to leading order,

\[
\eta'\simeq-u^2\eta\simeq2s\,\eta .
\]

As \(s\) is large and negative, the error dies out rapidly toward the drain. The solution entering the drain region is thus insensitive to details at the source. Numerical integration of (15) gives \(u=0\), that is \(V=V_{ov}\), at

\[
s_p=0.8134. \tag{16}
\]

Starting the integration at \(u=-8\) or at \(u=-12\) gives the same \(s_p\) within \(10^{-5}\).

At the onset of saturation this point is the drain, so \(L=L_0+s_p\lambda\). Equation (15) gives \(u'=\sqrt{2s_p}\) there. Converting back,

\[
E_p=\sqrt{\frac J\lambda}\sqrt{2s_p}
=V_{ov}\sqrt{\frac{s_p}{L_0\lambda}},\qquad
\frac{I}{I_0}=\frac{L}{L_0}. \tag{17}
\]

The last ratio follows from \(J=V_{ov}^2/(2L_0)\) and compares currents at the same overdrive and channel length. For \(\lambda\ll L\) the drain field given by (12) is large compared with the average field but finite, while the current changes by a fraction of order \(\lambda/L\). The value \(E_p\) sets the scale of the field over the last \(\lambda\); the field at the contact edge itself lies outside the range of the expansion (10). This explains, within the model, how the square law can give a good current and a bad drain field together. In the formal limit \(\lambda\to0\), the infinite field returns in the drift equation (12). Diffusion would also cut it off: with (1) the current becomes \(\mu WC(w+k_BT/q)V'\), so the drain field is \(Jq/(k_BT)\). For the device below this is about 1.9 MV/cm, far above \(E_p\), so the electrostatic correction acts first. The order reverses at low overdrive: for these layers the two fields are equal at \(V_{ov}\approx0.4\) V for \(L=10\) µm and 1.3 V for \(L=100\) µm.

## A worked oxide transistor

Take \(L=10\) µm, \(W=100\) µm, \(t_i=100\) nm, \(t_s=40\) nm, relative permittivities 3.9 and 10, \(\mu=10\) cm²/Vs, \(V_{ov}=10\) V and a temperature of 300 K. From (10),

\[
\lambda=\sqrt{\frac{10}{3.9}(40)(100)+\frac{100^2}{3}}\ \text{nm}=116.6\ \text{nm}.
\]

The capacitance is 34.5 nF/cm² and the square-law current is 173 µA. The average lateral field is 10 V/10 µm, or 0.010 MV/cm. Just below saturation, at \(V_D=9\) V, equation (4) gives \(49.5/(10\times1)=4.95\) V/µm, or 0.0495 MV/cm. The approximation is already strained at this voltage: by (10) the omitted charge at the drain is a third of the gradual-channel charge, and (12) gives 0.043 MV/cm.

At \(d=\lambda/2=58\) nm, equation (7) leaves an overdrive of \(10\sqrt{0.0583/10}=0.76\) V and gives a field of 0.0655 MV/cm. The lateral field is then 0.86 of the insulator field, by (8). Against the vertical field in the film, smaller by \(\varepsilon_i/\varepsilon_s\), the ratio is 2.2. Comparable fields and comparable charges appear at distances of the same order for these thicknesses; the charge ratio is the one that measures the error.

Equation (11) was tested by solving Laplace's equation in two dimensions, with the square-law potential imposed along the interface. The omitted charge, relative to the gradual-channel charge, was 3.89 % at 300 nm from the drain, 2.15 % at 400 nm and 0.95 % at 600 nm. The formula gives 3.77 %, 2.12 % and 0.94 %. Closer to the drain it underestimates the omitted charge: the same two-dimensional problem, with an equipotential drain edge, gives 0.47 instead of 0.34 at 100 nm and 1.5 instead of 1 at 58 nm, and the two charges become equal at about 71 nm.

For the corrected channel, \(L_0=10-0.8134(0.1166)=9.905\) µm. Equation (17) then gives

\[
E_p=10\sqrt{\frac{0.8134}{9.905\times0.1166}}\ \text{V/µm}
=8.39\ \text{V/µm}=0.084\ \text{MV/cm}.
\]

Integrating (12) over the whole channel gives the same 0.084 MV/cm. That agreement tests the reduction to (15), not the physical assumptions in (12). If (10) is replaced by the exact vertical electrostatics of the two layers, keeping the sheet and drift and taking an equipotential drain edge, the field changes by about 1 % at 100 nm and beyond and the current rise becomes 0.93 %. Closer in, the field is 0.085 MV/cm at 10 nm and 0.10 MV/cm at 2 nm, and it keeps rising slowly toward the edge. The 0.084 MV/cm, and the drain density below, therefore describe the last tens of nanometres, not the contact edge. In the full integration the current rises by 0.95 %. From (12), \(qn=CJ/V'\), and the drain retains \(1.3\times10^{11}\) electrons per cm², where (1) would give none.

The two fields compare as follows, in MV/cm:

| Distance from drain | Gradual channel | Corrected |
|---|---:|---:|
| 1000 nm | 0.0158 | 0.0166 |
| 300 nm | 0.0289 | 0.0322 |
| 100 nm | 0.0500 | 0.0540 |
| 10 nm | 0.1581 | 0.0797 |

The correction raises the field at the first three distances and lowers it at the last. Two effects compete. The singular point of the underlying square-law profile has moved from the drain to \(L_0\), which lies \(s_p\lambda=95\) nm inside the channel. At 1000 nm from the drain this shift alone gives \(10/[2\sqrt{9.905(1.000-0.095)}]=1.67\) V/µm, or 0.0167 MV/cm, which accounts for the increase. The extra charge acts the other way, since more electrons need less field for the same current, and it wins close to the drain. The shift also shows why \(\lambda/2\) is an estimate of scale: the whole last region of order \(\lambda\) needs the corrected equation.

## Drain voltage above the overdrive

For \(V_D>V_{ov}\), profile (6) cannot extend to the drain, because its potential never exceeds \(V_{ov}\). Equation (15) can be continued to

\[
u_D=\frac{V_D-V_{ov}}{\sqrt{J\lambda}}. \tag{18}
\]

When \(u^2\gg2s\), it reduces to \(u'\simeq u\). The excess voltage then grows by a factor \(e\) over each length \(\lambda\), and the drain field approaches

\[
E(L)\simeq\frac{V_D-V_{ov}}{\lambda}. \tag{19}
\]

At \(V_D=20\) V with the same overdrive, (19) gives \(10/0.1166=86\) V/µm, or 0.86 MV/cm. The full integration gives 0.88 MV/cm. The region between \(V=V_{ov}\) and the drain is 316 nm long, and the current is 4.3 % above \(I_0\). The field is about ten times that at onset because the excess voltage grows nearly exponentially, so that most of the 10 V falls within the last \(\lambda\).

These are estimates. The potential now varies over distances comparable with the layer thicknesses, where (10) is not strictly an expansion in a small quantity. For a region empty of electrons, a direct vertical eigenvalue calculation gives a decay length of 119.0 nm, against \(\lambda=116.6\) nm, so the decay length, the length of the region and the current are little affected here. The field within about 10 nm of the drain is not so protected and depends on the contact geometry: with exact vertical electrostatics and an equipotential edge on the film it is 0.88 instead of 0.81 MV/cm at 10 nm and about 1.2 instead of 0.86 MV/cm at 2 nm. A further defect is that the interface lies above the effective gate potential when \(V>V_{ov}\). By (9) the insulator field reverses once \(V\) exceeds \(V_{ov}\) by about 0.18 V, and it then pushes electrons away from the interface, contrary to the sheet assumption. The field in the film above the sheet points that way wherever \(w''<0\), which at onset is the whole channel; it exceeds the confining field at the interface within about 30 nm of the drain and is three times as large at the drain.

## Other neglected effects

**Diffusion.** In the drift solution \(n\propto1/V'\), so \(|n'|/n=V''/V'\). The ratio of diffusion to drift current is therefore \((k_BT/q)V''/V'^2\), using the Einstein relation. At the drain at onset it is 1.6 %. Diffusion is therefore small beside drift wherever this solution holds. It places no condition on \(n\) at the contact. Once diffusion is kept, the contact fixes \(n\) and a layer of scale \(k_BT/(qE)\approx3\) nm forms. For an absorbing contact diffusion is 64 % of drift at 3 nm and 6 % at 10 nm. For a contact density equal to the source density it opposes drift at 85 % and 33 %, and the edge field rises to 0.10 MV/cm. Beyond about 20 nm the ratio stays below 2 %, and the total current hardly depends on this choice. Its effect on the total current is less negligible. With \(V\) fixed at both ends, integrating the diffusion term along the channel adds about \((k_BT/q)V_{ov}\) to the \(V_{ov}^2/2\) that sets the square-law current. This is a fraction \(2k_BT/(qV_{ov})\), or 0.5 %, comparable with the 0.95 % electrostatic rise. The figure holds for a strict sheet. In the classical accumulation layer described below, the charge varies as the square root of the interface density, and at the same source charge the term is about 1.0 %; with quantum confinement it is about 1.6 %.

**Velocity.** The drift speed \(\mu E\) at the drain is \(8.4\times10^5\) cm/s at onset and \(8.8\times10^6\) cm/s at 20 V. The thermal speed, for an effective mass of 0.34 electron masses, is \(2.0\times10^7\) cm/s. Constant mobility is doubtful at 20 V. At onset it depends on the saturation velocity \(v_s\), which is not fixed here. With an illustrative law \(\mu/(1+\mu E/v_s)\), \(v_s=2\times10^7\) cm/s halves the 0.95 % current rise, and \(v_s=5\times10^6\) cm/s lowers the drain mobility by 15 %, raises the drain field to 0.089 MV/cm and puts the current 0.9 % below \(I_0\).

**Sheet thickness.** For non-degenerate electrons in a thick film, with depth \(z\) above the interface, the density \(n_0/(1+z/\delta)^2\) solves the Poisson–Boltzmann equation. Half the charge lies within \(\delta=2k_BT/(qE_s)\), where \(E_s\) is the vertical film field at the interface. With \(E_s=(\varepsilon_i/\varepsilon_s)w/t_i\), \(\delta\) is 1.3 nm at the source and 17 nm at \(\lambda/2\) from the drain. The second value is a sizeable part of the 40 nm film, so the sheet is a rough description there. It uses the uncorrected \(w\); with the insulator field of the corrected solution \(\delta\) is 26 nm at \(\lambda/2\) and exceeds the film thickness within about 30 nm of the drain. At such values \(\delta\) is no longer the half-charge depth: in the 40 nm film, with the lateral term of (10) kept, half the charge lies within 14 nm at \(\lambda/2\) and within 18 nm at the drain, against 20 nm for uniform filling. The electrons there fill the film already at onset, not only for \(V>V_{ov}\). At the source the classical peak density is 3.3 times the effective band density of states. The classical non-degenerate formula is therefore outside its range. Quantum confinement widens the layer: a Schrödinger–Poisson solution with a hard wall gives a half-charge depth of about 3 nm, a peak density near the band density of states and a Fermi level about \(0.7\,k_BT\) below the lowest subband, on the edge of degeneracy. The 1.3 nm is only indicative. So are the subbands: read as a band mobility, 10 cm²/Vs with this mass means a mean free path of 0.4 nm and a broadening \(\hbar/\tau\) of 0.34 eV, larger than the subband spacing of under 0.1 eV.

**Medium above the film.** Equation (10) assumes no field lines leave the top surface. A medium of permittivity \(\varepsilon_t\) above the film, with coplanar contacts, adds to (11) a fraction of about \((\varepsilon_t/\varepsilon_i)\,t_i/(\pi\sqrt{Ld})\), which falls more slowly than \(1/d^2\). At 600 nm it is 0.3 % for air and 1.3 % for thick silicon dioxide passivation, beside the 0.94 % of (11). The current rise at onset becomes about 1.1 % and 1.5 %. The field close to the drain edge then depends on the contact geometry.

**Heating.** A point source of power \(P\) on thick glass of thermal conductivity \(\kappa\) raises the surface temperature at distance \(r\) by \(P/(2\pi\kappa r)\). Spreading the power evenly over the channel and integrating to its centre gives

\[
\Delta T=\frac{P}{\pi\kappa LW}\left[L\,\operatorname{arsinh}\frac WL+W\,\operatorname{arsinh}\frac LW\right]. \tag{20}
\]

For \(\kappa=1\) W/(m K), steady operation and no other cooling, the rise is 22 K at \(V_D=10\) V and 46 K at 20 V. The power is not even. At 10 V this raises the peak only to about 24 K. At 20 V half of it is released in the last 316 nm, and with the computed field profile the peak rise is about 67 K near the drain. These figures ignore the gate electrode under the insulator and the source and drain metal, all of which spread heat. Contacts alone, 50 µm long with conductivity times thickness \(3\times10^{-6}\) to \(10^{-5}\) W/K, lower the peak at 20 V to between about 54 and 47 K. A wide gate whose conductivity times thickness is \(3\times10^{-6}\) to \(10^{-5}\) W/K lowers the peak at 20 V to between 47 and 37 K. The current responds to the temperature along the whole channel; on bare glass at 20 V the mean rise at mid-width is about 41 K. If the mobility is thermally activated, an activation energy of order 10 to 20 meV is enough for such heating to change the current by as much as the 4.3 % found above.

## Relation to real devices

The parameters are rough values for an amorphous indium-gallium-zinc-oxide transistor with a silicon dioxide insulator. One further assumption that can fail is constant mobility, since in a disordered film the mobility can rise with gate-induced charge. Let \(\mu=\mu_0(w/V_{ov})^\gamma\). Current continuity makes \(w^{1+\gamma}w'\) constant, so \(w^{2+\gamma}\) is linear in \(x\) and

\[
w=V_{ov}\left(\frac dL\right)^p,\quad
E=\frac{pV_{ov}}L\left(\frac dL\right)^{p-1},\quad p=\frac1{2+\gamma}. \tag{21}
\]

The divergence is stronger than in (7). For an illustrative \(\gamma=0.4\), the gradual-channel field at 58 nm rises from 0.0655 to 0.0838 MV/cm. The omitted-charge ratio becomes \(p(1-p)\lambda^2/d^2\), which is 0.97 there instead of 1, so the distance of failure hardly moves. Solving (12) with the mobility following the corrected charge, \(\mu\propto(qn/C)^\gamma\), gives a drain field at onset of 0.118 MV/cm and a current rise of 1.3 % for \(\gamma=0.4\), and 0.17 MV/cm for \(\gamma=1\). Contacts matter too: a total resistance of 10 Ω cm, referred to width, drops 0.17 V at onset; shared equally between the contacts, it lowers the current by about 1.8 %, more than the 0.95 % electrostatic rise. The insulator field due to the overdrive is 1.0 MV/cm at the source, well below the roughly 10 MV/cm at which good thermal silicon dioxide breaks down. Thermal oxide is grown on a silicon wafer, where the uniform heating estimate above would give under 1 K, although the oxide itself, under the concentrated source near the drain, adds a peak of about 0.6 K at 10 V and 3 to 5 K at 20 V; a device on glass has a deposited oxide, whose breakdown field is usually lower. The corrected lateral field over the last nanometres before the drain, about 0.1 MV/cm at onset for an equipotential drain edge, is smaller still. The divergence in (6) thus signals the failure of an approximation, not dielectric breakdown. The remaining values are in the numerical output.

## Computed results

```
Channel length, width: 10, 100 um
Insulator, film thickness: 100, 40 nm
Relative permittivities, insulator and film: 3.9, 10.0
Mobility: 10 cm2/Vs; temperature: 300 K
Overdrive: 10 V; effective mass ratio: 0.34
Insulator capacitance: 34.53 nF/cm2
Square-law onset current: 172.7 uA
Average lateral field: 0.0100 MV/cm
GCA drain field at VD=9 V: 0.0495 MV/cm
Electrostatic length lambda: 116.6 nm
Decay length from vertical eigenproblem: 119.0 nm
Neglected charge at 300 nm: 2D 3.89 %, formula 3.77 %
Neglected charge at 400 nm: 2D 2.15 %, formula 2.12 %
Neglected charge at 600 nm: 2D 0.95 %, formula 0.94 %
GCA failure distance lambda/2: 58.3 nm
There, GCA field: 0.0655 MV/cm; remaining overdrive: 0.763 V
There, lateral/insulator field ratio: 0.858
Field 1000 nm from drain: GCA 0.0158, corrected 0.0166 MV/cm
Field 300 nm from drain: GCA 0.0289, corrected 0.0322 MV/cm
Field 100 nm from drain: GCA 0.0500, corrected 0.0540 MV/cm
Field 10 nm from drain: GCA 0.1581, corrected 0.0797 MV/cm
Universal pinch-off coordinate s_p: 0.8134
Corrected drain field at onset: 0.0839 MV/cm
Layer formula for this field: 0.0839 MV/cm
Drain electron density at onset: 1.30e+11 cm^-2
Current increase at onset: 0.95 %
Higher drain voltage: 20 V
Pinch-off region there: 316 nm
Drain field there: 0.876 MV/cm
Current increase there: 4.28 %
Diffusion/drift at onset drain: 1.62 %
Drift speed at drain, 10 V and 20 V: 8.39e+05, 8.76e+06 cm/s
Thermal speed: 2.00e+07 cm/s
Gate-dependent mobility exponent: 0.4
Its GCA field at lambda/2: 0.0838 MV/cm
Its neglected charge ratio at lambda/2: 0.972
Half-charge depth, source and lambda/2 from drain: 1.33, 17.4 nm
Classical source peak density/band density: 3.27
Source insulator field from overdrive: 1.00 MV/cm
Contact resistance times width: 10 ohm cm
Contact voltage loss at onset: 0.174 V
Glass thermal conductivity: 1.0 W/(m K)
Center heating, 10 V and 20 V: 22.2, 45.8 K
```
